**Edge drop of a uniformly loaded disc fed by a central contact**

The program tests $D(b)=(R_sJ/2)[b^2\ln(b/a)-(b^2-a^2)/2]$, where $D$ is the drop below the supply potential, $R_s$ the sheet resistance, $J$ the load current per area, $a$ the contact radius and $b$ the disc radius. It asserts symbolically that the profile satisfies the differential equation, both boundary conditions, and the narrow-ring and small-contact limits. A Kirchhoff ring network must reproduce the voltage profile and the sheet current. For the square cell, a harmonic solution must agree with a fine resistor mesh within 2% at the corner, the margin being set by the staircase outline of the contact. The formulas for the local rail and the dynamic droop are compared with a ladder network and a time integration. For the copper-grid example, the output gives an edge drop of 1.445 mV for the disc, 1.60 mV at the corner of the square cell and 1.99 mV for a mesh with the actual strap pitch in which the contact holds only the strap crossings beneath it at the supply potential. The dynamic droop is 11 mV for a sudden step in all cells at once, in a circuit without resistance and without the inductance of the ground bump.

## Check in Python

```python
"""Edge drop of a uniformly loaded disc fed by a central contact.
Result under test:
    D(b) = (Rs*J/2) * [b^2 ln(b/a) - (b^2 - a^2)/2]
D  : supply potential minus local potential (V)
Rs : sheet resistance (ohm per square)
J  : current drawn per unit area (A/m^2)
a  : contact radius, b : disc radius (m); no current crosses r = b.
The program also sizes effects that the disc model leaves out.
Internal quantities are in SI units unless a comment says otherwise.
"""
import numpy as np
import sympy as sp
from scipy import sparse
from scipy.constants import physical_constants
from scipy.integrate import solve_ivp
from scipy.linalg import solveh_banded
from scipy.sparse.linalg import spsolve

um = 1e-6

# Rough typical inputs: upper copper grid of a flip-chip processor
pitch, a = 200 * um, 25 * um
strap_width, strap_thick, strap_pitch = 2 * um, 1 * um, 10 * um
rho = 2.2e-8              # ohm m at 25 C
J = 2e6                   # A/m^2
supply = 0.75             # V
temp_coeff, temp_rise = 0.0035, 80.0      # 1/K, K
bump_res = 5e-3           # ohm
rail_res, rail_span, rail_spacing = 20 / um, 10 * um, 0.4 * um
bump_ind, decap_area = 30e-12, 10e-9 / 1e-6   # H, F/m^2
step_fraction = 0.5
em_limit = 1e10           # A/m^2, rough electromigration limit

fill = strap_width / strap_pitch
Rs = rho / (strap_thick * fill)
b = pitch / np.sqrt(np.pi)


def disc_drop(r, contact=a):
    return Rs * J / 2 * (b**2 * np.log(r / contact) - (r**2 - contact**2) / 2)


def sheet_current(r):
    return J * (b**2 - r**2) / (2 * r)


def chain_drop(link_res, loads):
    """Kirchhoff solution of a chain whose first link starts at the supply."""
    g = 1 / link_res
    bands = np.zeros((2, len(g)))
    bands[1] = g
    bands[1, :-1] += g[1:]
    bands[0, 1:] = -g[1:]
    return solveh_banded(bands, loads)


# Symbolic check: differential equation, boundary conditions, limits
r_, a_, b_, d_, S_ = sp.symbols("r a b d S", positive=True)   # S = Rs*J
profile = S_ / 2 * (b_**2 * sp.log(r_ / a_) - (r_**2 - a_**2) / 2)
assert sp.simplify(sp.diff(r_ * sp.diff(profile, r_), r_) / r_ + S_) == 0
assert sp.simplify(profile.subs(r_, a_)) == 0
assert sp.simplify(sp.diff(profile, r_).subs(r_, b_)) == 0
edge = profile.subs(r_, b_)
narrow = sp.series(edge.subs(b_, a_ + d_), d_, 0, 3).removeO()
assert sp.simplify(sp.expand_log(narrow, force=True) - S_ * d_**2 / 2) == 0
small = edge - S_ * b_**2 / 2 * (sp.log(b_ / a_) - sp.Rational(1, 2))
assert sp.limit(small, a_, 0) == 0

# Ring network: resistive links between rings, each ring loaded by its area
n_ring = 2000
dr = (b - a) / n_ring
r_node = a + dr * np.arange(1, n_ring + 1)
r_mid = r_node - dr / 2
outer = np.append(r_mid[1:], b)
ring = chain_drop(Rs * dr / (2 * np.pi * r_mid),
                  J * np.pi * (outer**2 - r_mid**2))
assert np.allclose(ring, disc_drop(r_node), rtol=1e-4, atol=1e-9)
K_ring = np.diff(np.append(0.0, ring)) / (Rs * dr)
assert np.allclose(K_ring, sheet_current(r_mid), rtol=1e-4,
                   atol=1e-5 * sheet_current(a))
assert np.all(np.diff(ring) > 0)


def square_drop(contact):
    """Drop at corner and side midpoint of the square cell, by harmonics."""
    c = contact / pitch                    # lengths in units of the pitch
    b2 = 1 / np.pi
    orders = 4 * np.arange(1, 13)
    scale = np.sqrt(0.5) ** orders
    z = 0.5 + 1j * np.linspace(0, 0.5, 80)
    zc = z[:, None]
    slope = (orders * (zc ** (orders - 1)
             - c ** (2.0 * orders) * (-1) * zc ** (-orders - 1.0))).real
    base = (b2 / z).real - z.real
    coef = np.linalg.lstsq(slope / scale, -base, rcond=None)[0]
    residual = np.max(np.abs(slope / scale @ coef + base))
    assert residual < 1e-5

    def value(point):
        s = abs(point)
        radial = b2 * np.log(s / c) - (s**2 - c**2) / 2
        harm = (point**orders - c ** (2.0 * orders)
                * point ** (-1.0 * orders)).real
        return Rs * J / 2 * pitch**2 * (radial + harm / scale @ coef)
    return value(0.5 + 0.5j), value(0.5 + 0j)


def mesh_drop(n, res_x, res_y):
    """Wire mesh on a quarter of the square cell, n nodes per half pitch."""
    h = pitch / 2 / n
    c = (np.arange(n) + 0.5) * h
    X, Y = np.meshgrid(c, c, indexing="ij")
    free = np.flatnonzero((X**2 + Y**2 > a**2).ravel())
    main = np.full(n, 2.0)
    main[[0, -1]] = 1.0
    lap = sparse.diags([-np.ones(n - 1), main, -np.ones(n - 1)], [-1, 0, 1])
    eye = sparse.identity(n)
    A = (sparse.kron(lap, eye) / res_x + sparse.kron(eye, lap) / res_y).tocsr()
    drop = np.zeros(n * n)
    drop[free] = spsolve(A[free][:, free].tocsc(),
                         np.full(len(free), J * h**2))
    return drop


edge_drop = disc_drop(b)
corner, side = square_drop(a)
unit = Rs * J * b**2 / 2
shape_const = (corner - edge_drop) / unit
corner_s, _ = square_drop(a / 4)
shape_const_s = (corner_s - disc_drop(b, a / 4)) / unit
assert abs(shape_const - shape_const_s) < 1e-4
assert side < edge_drop < corner
fine = mesh_drop(200, Rs, Rs)
assert np.argmax(fine) == fine.size - 1        # worst point is the corner
# 2 percent: the round contact is a staircase on the mesh
assert abs(fine[-1] / corner - 1) < 0.02

# Real strap pitch, and layers whose sheet resistances differ by two
n_strap = int(round(pitch / 2 / strap_pitch))
strap_drop = mesh_drop(n_strap, Rs, Rs).max()
aniso = mesh_drop(200, Rs * np.sqrt(2), Rs / np.sqrt(2)).max()

# Local rail fed at both ends: drop at its middle
line_load = J * rail_spacing
rail_drop = rail_res * line_load * rail_span**2 / 8
n_rail = 500
dx = rail_span / 2 / n_rail
loads = np.full(n_rail, line_load * dx)
loads[-1] /= 2
rail_chain = chain_drop(np.full(n_rail, rail_res * dx), loads)
assert abs(rail_chain[-1] / rail_drop - 1) < 1e-4

# Sudden load step on bump inductance and on-chip capacitance, no damping
cell_current = J * pitch**2
step = step_fraction * cell_current
cap = decap_area * pitch**2
droop = step * np.sqrt(bump_ind / cap)
t_end = np.pi * np.sqrt(bump_ind * cap)
sol = solve_ivp(lambda t, y: [(step - y[1]) / cap, y[0] / bump_ind],
                (0, t_end), [0.0, 0.0], rtol=1e-9, atol=1e-12,
                t_eval=np.linspace(0, t_end, 401))
assert sol.success and abs(sol.y[0].max() / droop - 1) < 1e-4

# Same formula evaluated in atomic units
bohr = physical_constants["atomic unit of length"][0]
amp_au = physical_constants["atomic unit of current"][0]
volt_au = physical_constants["atomic unit of electric potential"][0]
Rs_au = Rs * amp_au / volt_au
J_au = J * bohr**2 / amp_au
aa, bb = a / bohr, b / bohr
drop_au = Rs_au * J_au / 2 * (bb**2 * np.log(bb / aa) - (bb**2 - aa**2) / 2)
assert abs(drop_au * volt_au / ring[-1] - 1) < 1e-4

rim = sheet_current(a)
rim_density = rim / (strap_thick * fill)
hot_extra = edge_drop * temp_coeff * temp_rise


def show(label, value, unit_name, digits=4):
    print(f"{label}: {value:.{digits}g} {unit_name}".rstrip())


print("INPUTS (rough typical values)")
show("bump pitch", pitch / um, "um")
show("contact radius a", a / um, "um")
show("strap width", strap_width / um, "um")
show("strap thickness", strap_thick / um, "um")
show("strap pitch", strap_pitch / um, "um")
show("copper resistivity at 25 C", rho * 1e8, "uohm cm")
show("load J", J / 1e6, "A/mm2")
show("supply voltage", supply, "V")
print("DISC MODEL")
show("metal fill fraction", fill, "")
show("sheet resistance Rs", Rs * 1e3, "mohm/sq")
show("equal-area radius b", b / um, "um")
show("ratio b/a", b / a, "")
show("ln(b/a)", np.log(b / a), "")
show("b^2 ln(b/a)", b**2 * np.log(b / a) / um**2, "um2", 5)
show("(b^2-a^2)/2", (b**2 - a**2) / 2 / um**2, "um2", 5)
show("prefactor Rs J/2", Rs * J / 2 * um**2 * 1e3, "mV/um2")
for r_um in (50, 75, 100):
    show(f"drop at r = {r_um} um", disc_drop(r_um * um) * 1e3, "mV")
show("EDGE DROP D(b)", edge_drop * 1e3, "mV")
show("edge drop from ring network", ring[-1] * 1e3, "mV")
show("edge drop in atomic units", drop_au, "hartree/e")
show("small-contact estimate", unit * (np.log(b / a) - 0.5) * 1e3, "mV")
show("edge drop with a halved", disc_drop(b, a / 2) * 1e3, "mV")
show("cell current", cell_current * 1e3, "mA")
show("sheet current at rim", rim * 1e-3, "mA/um")
show("strap current density at rim", rim_density / 1e10, "MA/cm2", 3)
show("rough electromigration limit", em_limit / 1e10, "MA/cm2", 1)
print("NEGLECTED EFFECTS")
show("square cell, corner drop", corner * 1e3, "mV")
show("square cell, side-midpoint drop", side * 1e3, "mV")
show("corner excess over disc", 100 * (corner / edge_drop - 1), "%", 3)
show("shape constant c", shape_const, "")
show("shape constant c, a/4", shape_const_s, "")
show("fine mesh, corner drop", fine[-1] * 1e3, "mV")
show("strap mesh, only crossings held, largest drop", strap_drop * 1e3, "mV")
show("layers 2:1 in Rs, largest drop", aniso * 1e3, "mV")
show("resistivity coefficient (rough)", temp_coeff, "1/K")
show("temperature rise", temp_rise, "K")
show("extra drop when hot", hot_extra * 1e3, "mV", 3)
show("bump resistance (rough)", bump_res * 1e3, "mohm")
show("drop in bump", bump_res * cell_current * 1e3, "mV", 3)
print(f"rail (rough): {rail_res*um:.3g} ohm/um, span {rail_span/um:.3g} um,"
      f" spacing {rail_spacing/um:.3g} um")
show("drop in local rail", rail_drop * 1e3, "mV", 3)
show("supply plus equal ground net", 2 * edge_drop * 1e3, "mV")
show("edge drop / supply voltage", 100 * edge_drop / supply, "%", 3)
print(f"droop inputs (rough): {bump_ind*1e12:.3g} pH, {cap*1e9:.3g} nF,"
      f" step {step*1e3:.3g} mA")
show("dynamic droop, sudden step, no resistance", droop * 1e3, "mV", 3)
print("tests ok")
```

It prints:

```
INPUTS (rough typical values)
bump pitch: 200 um
contact radius a: 25 um
strap width: 2 um
strap thickness: 1 um
strap pitch: 10 um
copper resistivity at 25 C: 2.2 uohm cm
load J: 2 A/mm2
supply voltage: 0.75 V
DISC MODEL
metal fill fraction: 0.2
sheet resistance Rs: 110 mohm/sq
equal-area radius b: 112.8 um
ratio b/a: 4.514
ln(b/a): 1.507
b^2 ln(b/a): 19189 um2
(b^2-a^2)/2: 6053.7 um2
prefactor Rs J/2: 0.00011 mV/um2
drop at r = 50 um: 0.8677 mV
drop at r = 75 um: 1.264 mV
drop at r = 100 um: 1.426 mV
EDGE DROP D(b): 1.445 mV
edge drop from ring network: 1.445 mV
edge drop in atomic units: 5.31e-05 hartree/e
small-contact estimate: 1.41 mV
edge drop with a halved: 2.39 mV
cell current: 80 mA
sheet current at rim: 0.4843 mA/um
strap current density at rim: 0.242 MA/cm2
rough electromigration limit: 1 MA/cm2
NEGLECTED EFFECTS
square cell, corner drop: 1.597 mV
square cell, side-midpoint drop: 1.354 mV
corner excess over disc: 10.5 %
shape constant c: 0.1084
shape constant c, a/4: 0.1084
fine mesh, corner drop: 1.606 mV
strap mesh, only crossings held, largest drop: 1.994 mV
layers 2:1 in Rs, largest drop: 1.691 mV
resistivity coefficient (rough): 0.0035 1/K
temperature rise: 80 K
extra drop when hot: 0.405 mV
bump resistance (rough): 5 mohm
drop in bump: 0.4 mV
rail (rough): 20 ohm/um, span 10 um, spacing 0.4 um
drop in local rail: 0.2 mV
supply plus equal ground net: 2.89 mV
edge drop / supply voltage: 0.193 %
droop inputs (rough): 30 pH, 0.4 nF, step 40 mA
dynamic droop, sudden step, no resistance: 11 mV
tests ok
```
